# Electron capture lifetime from capture coefficient and empty-trap density

## The problem

A semiconductor contains deep traps that are empty and able to capture conduction electrons. Their density is $N=10^{13}\ \mathrm{cm^{-3}}$ and their electron capture coefficient is $C=10^{-8}\ \mathrm{cm^3/s}$. A small density of electrons is released into the conduction band at time $t=0$.

**(a)** Calculate the electron capture lifetime in microseconds.

**(b)** What capture cross-section does $C$ imply at 300 K, if the cross-section does not depend on speed?

**(c)** The traps fill as they capture. How far does this change the lifetime when the initial electron density is $n_0=10^{11}\ \mathrm{cm^{-3}}$?

**(d)** The traps lie $E=0.60$ eV below the conduction band. Does thermal re-emission matter at 300 K?

**(e)** An equal density of holes, $p_0=10^{11}\ \mathrm{cm^{-3}}$, was created with the electrons. Is the capture lifetime also the time for recombination, and do radiative or Auger processes compete?

**(f)** The sample is a wafer of thickness $L=400\ \mathrm{\mu m}$. How could its surfaces change the observed decay?

For parts (b) to (f), take an idealized GaN wafer without an applied field. Rough typical values are an electron mass $m=0.20$ free-electron masses, a mobility $\mu=1000\ \mathrm{cm^2/(V\,s)}$, a radiative coefficient $B=10^{-10}\ \mathrm{cm^3/s}$ and an Auger coefficient $A=10^{-30}\ \mathrm{cm^6/s}$. The hole capture coefficient of a filled trap is set to the round value $C_p=10^{-8}\ \mathrm{cm^3/s}$.

## Hints

1. Multiply the units of $C$ and $N$. What kind of quantity results?
2. In a time $t$, an electron of speed $v$ and capture cross-section $\sigma$ sweeps out a volume $\sigma vt$. Capture occurs if a trap lies inside it.
3. Each captured electron removes one empty trap. The density of empty traps is therefore tied to the density of free electrons.
4. In thermal equilibrium, capture and emission at a given trap level balance. This fixes the emission rate once $C$ is known.
5. Independent loss processes add their rates, not their lifetimes.
6. At a perfectly absorbing surface the electron density is zero. Look for the slowest sine-shaped solution of the diffusion equation.

## Full solution

### (a) The capture lifetime

Consider a volume $V$ holding $NV$ traps at independent random positions. The probability that one given trap lies outside the swept volume is $1-\sigma vt/V$. The probability that all of them do is

$$
\left(1-\frac{\sigma vt}{V}\right)^{NV}\longrightarrow e^{-N\sigma vt}
\qquad (V\to\infty).
$$

For a short time $dt$, the capture probability is therefore $N\sigma v\,dt$. Scattering changes the electron's velocity many times before capture, so the rate contains the thermal average

$$
C=\langle\sigma v\rangle .
$$

This assumes that the electron keeps meeting fresh, randomly placed surroundings. The capture rate per electron is $CN$, and the free-electron density $n$ obeys

$$
\frac{dn}{dt}=-CNn .
$$

While $N$ is constant, division by $n$ and integration from $0$ to $t$ give

$$
\ln\frac{n(t)}{n_0}=-CNt,\qquad n(t)=n_0e^{-CNt}.
$$

The density falls to $n_0/e$ when $CNt=1$. This time is also the mean survival time. The fraction captured between $t$ and $t+dt$ is $-(dn/dt)\,dt/n_0$, so integration by parts gives

$$
\langle t\rangle=-\frac{1}{n_0}\int_0^\infty t\,\frac{dn}{dt}\,dt
=\frac{1}{n_0}\int_0^\infty n\,dt=\frac{1}{CN}.
$$

The boundary term $-tn/n_0$ vanishes at both ends. The lifetime is thus

$$
\tau=\frac{1}{CN}
=\frac{1}{(10^{-8}\ \mathrm{cm^3/s})(10^{13}\ \mathrm{cm^{-3}})}
=\frac{1}{10^5\ \mathrm{s^{-1}}}
=10^{-5}\ \mathrm{s}=10\ \mathrm{\mu s}.
$$

The volume units cancel, leaving an inverse time. The density in this formula is that of the empty traps. A filled trap of this kind cannot take another electron, so it does not contribute.

### (b) The implied cross-section

If $\sigma$ is independent of speed, $C=\sigma\langle v\rangle$. In a nondegenerate band with an isotropic mass, the speed distribution is proportional to $v^2e^{-mv^2/(2kT)}$. Put $v=x\sqrt{2kT/m}$. Then

$$
\langle v\rangle=\sqrt{\frac{2kT}{m}}\,
\frac{\int_0^\infty x^3e^{-x^2}dx}{\int_0^\infty x^2e^{-x^2}dx}
=\sqrt{\frac{2kT}{m}}\,\frac{1/2}{\sqrt\pi/4}
=\sqrt{\frac{8kT}{\pi m}} .
$$

The last step uses $(2/\sqrt\pi)\sqrt2=\sqrt{8/\pi}$. At 300 K this gives $\langle v\rangle=2.41\times10^7$ cm/s, and

$$
\sigma=\frac{10^{-8}\ \mathrm{cm^3/s}}{2.41\times10^7\ \mathrm{cm/s}}
=4.2\times10^{-16}\ \mathrm{cm^2}.
$$

One condition behind the thermal average can now be checked. With $q$ the elementary charge, the momentum scattering time is $\mu m/q=0.11$ ps. This is far shorter than 10 μs, so the direction of motion is renewed very many times before capture. The average over speeds also assumes that the electron exchanges energy with the lattice many times before capture, since elastic scattering alone leaves the speed unchanged.

### (c) Filling of the traps

From here on, $N$ denotes the initial density of empty traps. If no trap is emptied again, $n_0-n$ traps have been filled by time $t$. The remaining empty density is

$$
N_{\rm e}=N-(n_0-n)=M+n,\qquad M=N-n_0 .
$$

Take $n_0<N$, so that $M>0$. The rate equation becomes

$$
\frac{dn}{dt}=-Cn(M+n).
$$

To separate it, use

$$
\frac{1}{n(M+n)}=\frac1M\left(\frac1n-\frac1{M+n}\right).
$$

Integration, with $M+n_0=N$ at the start, gives

$$
\frac{n}{M+n}=\frac{n_0}{N}e^{-CMt}.
$$

Now set $n=n_0/e$ and solve for the time $t_{1/e}$:

$$
CMt_{1/e}=\ln\left[\frac{n_0}{N}\,\frac{M+n_0/e}{n_0/e}\right]
=1+\ln\frac{M+n_0/e}{N}.
$$

With $x=n_0/N$, we have $M/N=1-x$ and $CM=(1-x)/\tau$. Therefore

$$
t_{1/e}=\tau\,\frac{1+\ln[1-x(1-1/e)]}{1-x}.
$$

The mean survival time follows from the loss of empty traps. Since $dN_{\rm e}/dt=-CnN_{\rm e}$,

$$
\int_0^\infty n\,dt=-\frac1C\int_N^M\frac{dN_{\rm e}}{N_{\rm e}}
=\frac1C\ln\frac NM=-\frac{\ln(1-x)}{C}.
$$

Division by $n_0=xN$ gives

$$
\langle t\rangle=\tau\,\frac{-\ln(1-x)}{x}.
$$

For small $x$, the first-order expansions are

$$
t_{1/e}\simeq\tau\left(1+\frac xe\right),\qquad
\langle t\rangle\simeq\tau\left(1+\frac x2\right).
$$

Here $x=10^{11}/10^{13}=0.01$. The full formulas give $t_{1/e}=10.04$ μs and $\langle t\rangle=10.05$ μs. Relative to 10 μs, filling lengthens these times by about 0.4% and 0.5%. The two definitions of lifetime no longer agree, because the decay is no longer a pure exponential.

The opposite limit is $x\to1$, where the last electrons must find the last empty traps. The 1/e time then tends to the finite value $(e-1)\tau$, whereas the mean survival time grows without bound. If $n_0>N$, capture stops when every trap is full, and a density $n_0-N$ stays free in this model.

### (d) Thermal re-emission

Let $e_n$ be the emission rate of a filled trap and $f$ the equilibrium probability that a trap is filled. Detailed balance requires

$$
Cn(1-f)=e_nf,\qquad e_n=Cn\frac{1-f}{f}.
$$

Take a nondegenerate band with edge $E_c$, a trap level $E_t=E_c-E$, a Fermi level $E_F$ and a trap degeneracy factor of one. Then

$$
n=N_ce^{-(E_c-E_F)/kT},\qquad
\frac{1-f}{f}=e^{(E_t-E_F)/kT}.
$$

The Fermi level cancels in the product:

$$
e_n=CN_ce^{-(E_c-E_t)/kT}=CN_ce^{-E/kT}.
$$

The effective band density $N_c$ is the integral of the parabolic density of states, weighted by the Boltzmann factor. With energy $\varepsilon$ measured from the band edge,

$$
N_c=\frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}
\int_0^\infty\sqrt{\varepsilon}\,e^{-\varepsilon/kT}d\varepsilon
=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2},
$$

because the integral equals $(\sqrt\pi/2)(kT)^{3/2}$. At 300 K, $N_c=2.24\times10^{18}\ \mathrm{cm^{-3}}$ and $e_n=1.9\ \mathrm{s^{-1}}$. The capture rate is $10^5\ \mathrm{s^{-1}}$.

To see what this does to the decay, let $n_0\ll N$ and ignore holes. The density of filled traps is $n_0-n$, so

$$
\frac{dn}{dt}=-CNn+e_n(n_0-n)=-(CN+e_n)n+e_nn_0 .
$$

Setting the derivative to zero gives the fraction of electrons left free at late times:

$$
\phi=\frac{n(\infty)}{n_0}=\frac{e_n}{CN+e_n}=1.9\times10^{-5}.
$$

The same balance limits the premise of empty traps. In equilibrium $f=n/(n+n_1)$ with $n_1=e_n/C=1.9\times10^{8}\ \mathrm{cm^{-3}}$ at 300 K. The traps start empty only if the background electron density is well below $n_1$, that is, if the Fermi level lies well below the trap level. In an ordinary n-type wafer they are already full.

Re-emission is negligible at 300 K for this trap depth. A shallower trap or a hotter sample can change that conclusion, since $E/kT$ stands in an exponent.

### (e) Capture, recombination and other bulk losses

Capture takes an electron out of the conduction band. Recombination through the trap is complete when a hole reaches the filled trap. The initial waiting time for a hole is

$$
\frac{1}{C_pp_0}
=\frac{1}{(10^{-8}\ \mathrm{cm^3/s})(10^{11}\ \mathrm{cm^{-3}})}
=1000\ \mathrm{\mu s}.
$$

It is 100 times the electron capture lifetime. The conduction electrons disappear in about 10 μs, but most of them then sit in traps, and most holes are still present. The 10 μs is an electron capture lifetime and not the time for complete recombination.

Direct radiative recombination removes a given electron at the initial rate $Bp_0=10\ \mathrm{s^{-1}}$. An Auger process involving two electrons and a hole has the initial rate $An_0p_0=10^{-8}\ \mathrm{s^{-1}}$. Both are small beside $10^5\ \mathrm{s^{-1}}$.

Leaving out the Auger term, let $F$ be the density of filled traps. The coupled equations are

$$
\begin{aligned}
\frac{dn}{dt}&=-Cn(N-F)+e_nF-Bnp,\\
\frac{dF}{dt}&=Cn(N-F)-e_nF-C_ppF,\\
\frac{dp}{dt}&=-C_ppF-Bnp .
\end{aligned}
$$

Numerical integration by a Runge–Kutta method, starting from $n=p=10^{11}\ \mathrm{cm^{-3}}$ and $F=0$, gives a 1/e time of 10.04 μs. To this precision it is the value found with trap filling alone.

Radiation would compete at a larger hole density. Its rate equals the capture rate when

$$
p=\frac{CN}{B}=\frac{10^5\ \mathrm{s^{-1}}}{10^{-10}\ \mathrm{cm^3/s}}
=10^{15}\ \mathrm{cm^{-3}}.
$$

If the hole density stays near this value and the traps stay almost empty, the total rate doubles and the electron lifetime becomes 5 μs. The capture lifetime is still 10 μs, but it is now one of two partial lifetimes. These conditions need far fewer electrons than holes. They fail if electrons and holes are created in pairs at $10^{15}\ \mathrm{cm^{-3}}$: with $C_p=C$ and $n\simeq p$ the traps then become about half full, and the hole density falls along with the electron density.

### (f) Loss at the surfaces

For independently diffusing electrons and constant $N$,

$$
\frac{\partial n}{\partial t}=D\frac{\partial^2n}{\partial z^2}-CNn,
\qquad D=\frac{\mu kT}{q}.
$$

Perfectly absorbing faces require $n=0$ at $z=0$ and $z=L$. The slowest solution is $n\propto\sin(\pi z/L)\,e^{-\Gamma t}$. Two derivatives of the sine give a factor $-\pi^2/L^2$, so

$$
\Gamma=CN+\frac{\pi^2D}{L^2}.
$$

At 300 K, $D=25.9\ \mathrm{cm^2/s}$. With $L=0.04$ cm, the surface term is $1.6\times10^5\ \mathrm{s^{-1}}$, which corresponds to a surface lifetime of 6.3 μs. The combined lifetime of this mode is

$$
\frac1\Gamma=\frac{1}{(1.000+1.595)\times10^5\ \mathrm{s^{-1}}}
\simeq3.9\ \mathrm{\mu s}.
$$

Faces that absorb nothing require zero slope instead. A uniform density then satisfies the boundary conditions and decays at the rate $CN$, with the lifetime of 10 μs. The surfaces can thus change the observed decay without changing the capture lifetime.

The 3.9 μs is the late-time lifetime of the slowest mode. A uniform initial density also contains faster modes, and the slowest one carries only the fraction $8/\pi^2$ of the electrons. The 1/e time of the total density is then about 3.1 μs.

The absorbing case omits the electric field of the positive charge left behind. Independent diffusion needs a Debye length $\sqrt{\epsilon kT/(q^2n_0)}$ that is not small beside $L$. With a relative permittivity of about 9.5 and $n_0=10^{11}\ \mathrm{cm^{-3}}$, the Debye length is only about 12 μm, against $L=400$ μm. At the densities of parts (c) and (e) the field therefore holds the electrons back, and the surface loss is much slower than this estimate. Its size then depends on the hole mobility. The field-free numbers apply to much smaller released densities, of roughly $10^{9}\ \mathrm{cm^{-3}}$ or less.

### How the numbers stand beside real GaN

A trap density of $10^{13}\ \mathrm{cm^{-3}}$ is very low for GaN, and a lifetime of 10 μs is far longer than the nanosecond-scale carrier lifetimes common in this material. Semi-insulating wafers are often made with compensating deep impurities at densities of roughly $10^{16}\ \mathrm{cm^{-3}}$ or more. For such wafers, the assumption of a single, very dilute trap population fails. If $10^{16}\ \mathrm{cm^{-3}}$ empty traps had the same $C$, the capture lifetime would fall by a factor of 1000, to 10 ns. Real traps also differ in their capture coefficients, so a prediction for a given wafer needs the sum of $C_iN_i$ over its empty trap species $i$.

## Variation 1: half of the traps

**Question.** The total trap density is $10^{13}\ \mathrm{cm^{-3}}$. Compare two cases without emission or holes: (i) half of the traps are filled beforehand and very few electrons are released; (ii) all traps are empty, and the released electrons number half of the traps.

**Solution.** In case (i), the empty density is $5\times10^{12}\ \mathrm{cm^{-3}}$ throughout, so

$$
\tau_{\rm half}=\frac{1}{(10^{-8}\ \mathrm{cm^3/s})(5\times10^{12}\ \mathrm{cm^{-3}})}
=20\ \mathrm{\mu s}.
$$

In case (ii), $x=0.5$, and the formulas of part (c) give

$$
t_{1/e}=10\ \mathrm{\mu s}\times
\frac{1+\ln[1-0.5(1-1/e)]}{0.5}=12.4\ \mathrm{\mu s},
$$

$$
\langle t\rangle=10\ \mathrm{\mu s}\times\frac{\ln2}{0.5}=13.9\ \mathrm{\mu s}.
$$

The decay in case (ii) starts at the rate for $10^{13}\ \mathrm{cm^{-3}}$ empty traps and ends at the rate for half that density. Both times therefore lie between 10 and 20 μs. The mean is the longer one because it gives weight to the slow tail.

## Variation 2: a hotter wafer

**Question.** The temperature is raised to 450 K, with $C$, $N$, $m$ and $E$ held fixed. Find the 1/e time for a very small electron density, without holes or surface loss.

**Solution.** The band density rises to $4.12\times10^{18}\ \mathrm{cm^{-3}}$, and the emission rate of part (d) becomes $e_n=7.86\times10^3\ \mathrm{s^{-1}}$. The fraction left free is

$$
\phi=\frac{7.86\times10^3}{10^5+7.86\times10^3}=0.073 .
$$

The linear equation of part (d), with $n(0)=n_0$, has the solution

$$
\frac{n}{n_0}=\phi+(1-\phi)e^{-(CN+e_n)t}.
$$

Set the left side to $1/e$, isolate the exponential and take the logarithm:

$$
t_{1/e}=\frac{1}{CN+e_n}\ln\frac{1-\phi}{1/e-\phi}
=10.6\ \mathrm{\mu s}.
$$

This solution exists while $\phi<1/e$; otherwise the density never falls to $n_0/e$. Emission makes the approach to the final density faster, since the exponent contains $CN+e_n$. The 1/e time is nevertheless longer, because the density falls towards a nonzero value. The capture lifetime $1/(CN)$ remains 10 μs, since $C$ and $N$ were held fixed. In a real trap $C$ may itself change with temperature, and that change would enter $\tau$ directly.
